# Exponentially Decaying Effective Hoppings from an Eliminated Nearest-Neighbour Chain: verification in Python

```python
"""
Result under test: a B chain (site energy e_B, nearest-neighbour hopping t,
entering H with a plus sign) is eliminated from a model in which each A orbital
couples with strength V to the B orbital of its own cell.  For an energy E
outside the B band, with z = E - e_B, the A orbitals acquire the couplings
  T_n(E) = V^2 sgn(z) sgn(z t)^|n| exp(-kappa |n|) / (2 |t| sinh kappa),
  cosh kappa = |z| / (2 |t|).
n is the distance in cells; T_0 is an on-site shift.  Energies are in eV.
"""
import numpy as np


def decay_rate(z, t):
    return np.arccosh(abs(z) / (2 * abs(t)))


def green_formula(n, z, t):
    n = np.abs(n)
    kappa = decay_rate(z, t)
    sign = np.sign(z) * np.sign(z * t) ** n
    return sign * np.exp(-kappa * n) / (2 * abs(t) * np.sinh(kappa))


def green_slope(n, z, t):
    """Derivative of the Green function with respect to energy."""
    root = np.sqrt(z * z - 4 * t * t)
    factor = np.abs(n) / root + abs(z) / root**2
    return -np.sign(z) * factor * green_formula(n, z, t)


def green_chain(z, t, n_max, half=400):
    """Middle column of (z - hopping)^-1 for a long open chain."""
    size = 2 * half + 1
    hop = t * (np.eye(size, k=1) + np.eye(size, k=-1))
    source = np.zeros(size)
    source[half] = 1.0
    column = np.linalg.solve(z * np.eye(size) - hop, source)
    return column[half:half + n_max + 1]


def two_band(k, e_a, e_b, t, v):
    """Eigenvalues and eigenvectors of the full Bloch Hamiltonian."""
    h = np.zeros((len(k), 2, 2))
    h[:, 0, 0] = e_a
    h[:, 1, 1] = e_b + 2 * t * np.cos(k)
    h[:, 0, 1] = h[:, 1, 0] = v
    return np.linalg.eigh(h)


def band_hoppings(n_values, e_a, e_b, t, v, n_k=256):
    """Fourier coefficients of the exact lower band, measured from e_a."""
    k = 2 * np.pi * np.arange(n_k) / n_k
    lower = two_band(k, e_a, e_b, t, v)[0][:, 0] - e_a
    return np.array([np.mean(lower * np.cos(n * k)) for n in n_values])


def quartic_correction(n, z, t, v):
    """Predicted leading relative deviation of the exact band hoppings."""
    root = np.sqrt(z * z - 4 * t * t)
    curvature = (n**2 - 1 + 3 * n * abs(z) / root + 3 * z * z / root**2)
    return -0.5 * v * v * curvature / root**2


e_a, e_b, t, v = 0.0, 3.0, -1.0, 0.2
z0 = e_a - e_b

# Green function: direct solution of the chain against the closed form
n_test = np.arange(9)
for hop in (-1.0, 1.0):
    for z in (-50.0, -3.0, -2.01, 2.01, 3.0, 50.0):
        direct = green_chain(z, hop, 8)
        assert np.allclose(direct, green_formula(n_test, z, hop),
                           rtol=1e-8, atol=0)

# Limits: far from the band (shortest path) and close to the band edge
far = green_chain(-50.0, t, 3)
for n in range(4):
    assert abs(far[n] / (t**n / (-50.0) ** (n + 1)) - 1) < 5e-3
near = green_chain(-2.01, t, 6)
kappa_near = np.log(abs(near[5] / near[6]))
assert abs(kappa_near / np.sqrt(0.01 / abs(t)) - 1) < 2e-3

# Inside the band: no decay (small imaginary energy, explicit k sum)
k_fine = 2 * np.pi * np.arange(40000) / 40000
z_in = 1.0
resolvent = 1 / (z_in + 0.001j - 2 * t * np.cos(k_fine))
inside = [abs(np.mean(resolvent * np.exp(1j * k_fine * n))) for n in (1, 10)]
flat_value = 1 / np.sqrt(4 * t * t - z_in**2)
# the imaginary part of the energy itself causes a loss below one per cent
assert all(abs(value / flat_value - 1) < 0.01 for value in inside)

# Full A+B rings with disordered A energies: amplitudes and B weight
n_ring = 60
rng = np.random.default_rng(7)
index = np.arange(n_ring)
distance = np.abs(index[:, None] - index[None, :])
distance = np.minimum(distance, n_ring - distance)
worst_residual = 0.0
worst_weight = 0.0
for hop in (-1.0, 1.0):
    h_a = np.diag(e_a + rng.uniform(-0.2, 0.2, n_ring))
    h_b = e_b * np.eye(n_ring) + hop * (distance == 1)
    coupling = v * np.eye(n_ring)
    full = np.block([[h_a, coupling], [coupling, h_b]])
    energies, vectors = np.linalg.eigh(full)
    assert np.sum(energies < e_b - 2 * abs(hop)) == n_ring
    for j in range(n_ring):
        energy = energies[j]
        a, b = vectors[:n_ring, j], vectors[n_ring:, j]
        t_eff = v * v * green_formula(distance, energy - e_b, hop)
        slope = v * v * green_slope(distance, energy - e_b, hop)
        residual = np.max(np.abs((h_a + t_eff) @ a - energy * a))
        worst_residual = max(worst_residual, residual)
        worst_weight = max(worst_weight, abs(b @ b + a @ slope @ a))
assert worst_residual < 1e-10
assert worst_weight < 1e-10

# Frozen energy: leading deviation tested at weak coupling
n_table = np.arange(7)
v_weak = 0.02
weak = band_hoppings(n_table, e_a, e_b, t, v_weak)
weak_dev = weak / (v_weak**2 * green_chain(z0, t, 6)) - 1
weak_pred = quartic_correction(n_table, z0, t, v_weak)
assert np.allclose(weak_dev, weak_pred, rtol=0.02, atol=0)

# Worked example
frozen = v * v * green_formula(n_table, z0, t)
exact = band_hoppings(n_table, e_a, e_b, t, v)
deviation = exact / frozen - 1
predicted = quartic_correction(n_table, z0, t, v)
k_ends = np.array([0.0, np.pi])
e_ends, vec_ends = two_band(k_ends, e_a, e_b, t, v)
frozen_ends = e_a + v * v / (e_a - e_b - 2 * t * np.cos(k_ends))


def truncated_band(k, n_max):
    n = np.arange(1, n_max + 1)
    hops = v * v * green_formula(n, z0, t)
    return (e_a + v * v * green_formula(0, z0, t)
            + 2 * np.sum(hops * np.cos(k * n)))


for k, value in zip(k_ends, frozen_ends):
    assert abs(truncated_band(k, 60) - value) < 1e-12

kappa0 = decay_rate(z0, t)
print(f"A energy e_A = {e_a:.1f} eV, B energy e_B = {e_b:.1f} eV")
print(f"B hopping t = {t:.1f} eV, A-B coupling V = {v:.1f} eV")
print(f"B band from {e_b-2*abs(t):.1f} to {e_b+2*abs(t):.1f} eV")
print(f"At E = e_A: z = {z0:.1f} eV, cosh kappa = {abs(z0)/(2*abs(t)):.3f}")
print(f"kappa = {kappa0:.4f} per cell, decay length = {1/kappa0:.4f} cells")
print(f"factor per cell exp(-kappa) = {np.exp(-kappa0):.4f}")
print(f"R = 2|t| sinh kappa = {2*abs(t)*np.sinh(kappa0):.4f} eV")
print("Decay rate at other energies (per cell): formula, finite chain")
for energy in (-2.0, -1.0, 0.0, 0.5, 0.9, 0.99):
    g = green_chain(energy - e_b, t, 6)
    measured = np.log(abs(g[5] / g[6]))
    print(f"  E = {energy:5.2f} eV: {decay_rate(energy-e_b, t):.4f}, "
          f"{measured:.4f}")
print("n, T_n(e_A) in meV, exact-band value in meV,")
print("   relative deviation in %, its V^4 prediction in %")
for n in n_table:
    print(f"  {n}  {1e3*frozen[n]:9.4f}  {1e3*exact[n]:9.4f}  "
          f"{100*deviation[n]:7.2f}  {100*predicted[n]:7.2f}")
print("Lower band energy in meV: exact, frozen-energy model")
for name, e_exact, e_frozen in zip(("k = 0 ", "k = pi"),
                                   e_ends[:, 0], frozen_ends):
    print(f"  {name}: {1e3*e_exact:.4f}, {1e3*e_frozen:.4f}")
print("Frozen-energy value at k = 0 with hoppings kept up to n_max (meV)")
for n_max in (1, 2, 4, 8):
    print(f"  n_max = {n_max}: {1e3*truncated_band(0.0, n_max):.4f}")
print(f"kappa at the exact k = 0 energy = "
      f"{decay_rate(e_ends[0, 0]-e_b, t):.4f} per cell")
print(f"B weight of lower band: k = 0 {100*vec_ends[0, 1, 0]**2:.3f} %, "
      f"k = pi {100*vec_ends[1, 1, 0]**2:.3f} %")
print(f"Inside B band, z = {z_in:.1f} eV: |g_1| = {inside[0]:.4f}, "
      f"|g_10| = {inside[1]:.4f} per eV")
print(f"  limit 1/sqrt(4t^2-z^2) = {flat_value:.4f} per eV")
print(f"Ring test, largest residual = {worst_residual:.1e} eV")
print(f"Ring test, largest B-weight error = {worst_weight:.1e}")
print("no test failed")
```

Output:

```
A energy e_A = 0.0 eV, B energy e_B = 3.0 eV
B hopping t = -1.0 eV, A-B coupling V = 0.2 eV
B band from 1.0 to 5.0 eV
At E = e_A: z = -3.0 eV, cosh kappa = 1.500
kappa = 0.9624 per cell, decay length = 1.0390 cells
factor per cell exp(-kappa) = 0.3820
R = 2|t| sinh kappa = 2.2361 eV
Decay rate at other energies (per cell): formula, finite chain
  E = -2.00 eV: 1.5668, 1.5668
  E = -1.00 eV: 1.3170, 1.3170
  E =  0.00 eV: 0.9624, 0.9624
  E =  0.50 eV: 0.6931, 0.6931
  E =  0.90 eV: 0.3149, 0.3149
  E =  0.99 eV: 0.1000, 0.1000
n, T_n(e_A) in meV, exact-band value in meV,
   relative deviation in %, its V^4 prediction in %
  0   -17.8885   -17.5902    -1.67    -1.76
  1    -6.8328    -6.5904    -3.55    -3.77
  2    -2.6099    -2.4504    -6.11    -6.58
  3    -0.9969    -0.9041    -9.31   -10.19
  4    -0.3808    -0.3309   -13.09   -14.60
  5    -0.1454    -0.1202   -17.37   -19.81
  6    -0.0556    -0.0433   -22.08   -25.82
Lower band energy in meV: exact, frozen-energy model
  k = 0 : -38.5165, -40.0000
  k = pi: -7.9872, -8.0000
Frozen-energy value at k = 0 with hoppings kept up to n_max (meV)
  n_max = 1: -31.5542
  n_max = 2: -36.7740
  n_max = 4: -39.5293
  n_max = 8: -39.9900
kappa at the exact k = 0 energy = 0.9795 per cell
B weight of lower band: k = 0 3.576 %, k = pi 0.159 %
Inside B band, z = 1.0 eV: |g_1| = 0.5770, |g_10| = 0.5740 per eV
  limit 1/sqrt(4t^2-z^2) = 0.5774 per eV
Ring test, largest residual = 6.6e-14 eV
Ring test, largest B-weight error = 8.3e-17
no test failed
```
